Splitting of the eight 111 plane waves at Γ: diamond and zinc blende

The eight plane waves of type 111 have one common kinetic energy at Γ. The crystal potential splits them into singlets and triplets. This tutorial derives the splitting for diamond twice, by different methods, and carries both derivations on to the zinc blende structure of GaAs, where the two atoms of the cell differ.

1. Conventions and result

The lattice is face-centred cubic with cube edge a. A reciprocal lattice vector is G = (2π/a)(h, k, l), and a label such as "G² = 8" means h² + k² + l² = 8. Spin is left out. The origin is the midpoint of a bond, atom 1 sits at −τ and atom 2 at +τ, with τ = (a/8)(1, 1, 1).

The potential is local, V(r) = Σ V_G exp(iG·r). Each atom contributes a real form factor, v₁ or v₂, that depends on the length of G alone:

V_G = ½[v₁ exp(iG·τ) + v₂ exp(−iG·τ)] = V cos(G·τ) + iA sin(G·τ),

where V = (v₁ + v₂)/2 is the symmetric form factor, A = (v₁ − v₂)/2 is the antisymmetric one, and G·τ = (π/4)(h + k + l). An index gives the value of G², as in V₈ or A₄. Matrix elements between normalised plane waves are ⟨G|V|G′⟩ = V_(G−G′). The mean potential is the zero of energy.

The kinetic energy is εG² with ε = (ħ²/2m)(2π/a)², so the 111 waves lie at E₁₁₁ = 3ε and the 200 waves at E₂₀₀ = 4ε.

The form factors kept are V₃, V₈, V₁₁, A₄ and A₁₂; all others are set to zero. Diamond is the case A₄ = A₁₂ = 0. The plane waves kept are first the eight of type 111, then these together with G = 0 and the six of type 200, fifteen in all.

The result has four parts.

(a) Diamond, within the star: Γ1 and Γ2′ lie at E₁₁₁ + 3V₈; Γ25′ and Γ15 lie at E₁₁₁ − V₈.

(b) Diamond: Γ1 couples to G = 0 with strength 2|V₃|, and Γ2′ does not couple to it.

(c) Diamond, fifteen waves: Γ25′ couples to the 200 star with strength √2|V₃ − V₁₁|, and Γ15 does not couple to it. This coupling opens the gap between them. For V₁₁ = 0 the strength is √2|V₃|.

(d) Zinc blende, within the star: the singlets lie at E₁₁₁ + 3V₈ ± (3A₄ + A₁₂) and the triplets at E₁₁₁ − V₈ ± (A₄ − A₁₂).

The primed labels refer to diamond, with parity taken about the bond midpoint. In zinc blende this inversion is lost: Γ1 and Γ2′ both become Γ1, and Γ25′ and Γ15 both become Γ15.

2. First derivation: the plane-wave matrix

Step 1: two tetrahedra.

Sort the eight vectors by the product of their signs. Tetrahedron T contains

g₀ = (1, 1, 1), g₁ = (1, −1, −1), g₂ = (−1, 1, −1), g₃ = (−1, −1, 1).

The other tetrahedron, T̄, contains their negatives.

Two different vectors of T differ in two signs, so their difference is of type 220, with G² = 8. Its index sum is 0 or ±4, hence sin(G·τ) = 0 and cos(G·τ) = ±1. V₈ therefore acts inside each tetrahedron.

A vector of T and one of T̄ differ in one sign or in three. The differences are of type 200 or 222, with index sums ±2 or ±6. There cos(G·τ) = 0. In diamond the two tetrahedra are therefore decoupled; in zinc blende A₄ and A₁₂ couple them.

Step 2: remove the signs.

Define s_g = √2 cos(g·τ). This gives s = −1 for ±g₀ and s = +1 for the other six waves. Use the basis φ_g = s_g|g⟩.

For g₀ and another member of T, the index sum of the difference is 4 and the cosine is −1. For two members other than g₀ it is 0 and the cosine is +1. In both cases the cosine equals s_g s_g′, so

⟨φ_g|V|φ_g′⟩ = V₈ for every pair g ≠ g′ in T.

The same holds in T̄, because the cosine is even.

Step 3: diagonalise one tetrahedron.

Let J be the 4 × 4 matrix filled with ones. The block is E₁₁₁ + V₈(J − 1). J has the eigenvalue 4 for equal amplitudes and 0 for the three independent sets of amplitudes that sum to zero. The levels are

singlet: E₁₁₁ + 3V₈,
triplet: E₁₁₁ − V₈.

The singlet is |S,T⟩ = ½Σφ_g. The triplet is |α,T⟩ = ½Σg_α φ_g, where α is x, y or z, g_α = ±1 is the sign of that component, and the sums run over T. For T̄, replace φ_g by φ_(−g) and keep the amplitude g_α of the partner in T.

Step 4: assign the labels.

Inversion about the bond midpoint exchanges φ_g and φ_(−g). The sums (T + T̄)/√2 are even and the differences (T − T̄)/√2 are odd.

Seen from an atom, each plane wave carries a phase exp(±ig·τ). Within one tetrahedron this phase is s_g times a common factor. The tetrahedral operations about the atom therefore permute the φ_g without extra signs. The singlets are invariant, and the triplets transform like x, y, z. With parity added, the even and odd singlets are Γ1 and Γ2′, and the even and odd triplets are Γ25′ and Γ15. This proves part (a).

Step 5: coupling to G = 0.

For a 111 wave, ⟨0|V|g⟩ = V₃ cos(g·τ) = s_g V₃/√2, hence ⟨0|V|φ_g⟩ = V₃/√2 for all eight waves. The even singlet has eight amplitudes 1/√8, so its coupling is 8 × (1/√8) × V₃/√2 = 2V₃. For the odd singlet the two tetrahedra cancel. This proves part (b).

Step 6: coupling to the 200 star.

Let |+α⟩ be the wave with component +2 along α. For g in T, the difference between this wave and g has the index sum 2 − (g_x + g_y + g_z), which is −1 for g₀ and 3 otherwise. Its cosine is −s_g/√2. For −g the index sum is 5 or 1 and the cosine is +s_g/√2.

The difference belongs to G² = 3 if the 111 wave has component +1 along α, and to G² = 11 if it has −1. Therefore, for g in T,

⟨+α|V|φ_g⟩ = −[(V₃ + V₁₁) + g_α(V₃ − V₁₁)]/(2√2),
⟨+α|V|φ_(−g)⟩ = +[(V₃ + V₁₁) − g_α(V₃ − V₁₁)]/(2√2).

Over T, Σg_α = 0, and Σg_α g_β is 4 for α = β and 0 otherwise. With W = V₃ − V₁₁, the wave |+x⟩ couples to |x,T⟩ and to |x,T̄⟩ with the same value, −W/√2, and not to the y and z members.

The odd triplet thus drops out. The even triplet couples to |+x⟩ with −W and, by inversion, to |−x⟩ with −W. The sum (|+x⟩ + |−x⟩)/√2 receives −√2W.

V₈ connects |+x⟩ to |+y⟩ with +V₈ and to |−y⟩ with −V₈, which cancel between the even sums. These sums therefore stay at E₂₀₀. The even triplet obeys the 2 × 2 block

| E₁₁₁ − V₈   −√2W |
| −√2W         E₂₀₀ |

and the odd triplet stays at E₁₁₁ − V₈. With Δ = E₂₀₀ − E₁₁₁ + V₈ = ε + V₈, the lower root of the block gives

E(Γ15) − E(Γ25′) = √(Δ²/4 + 2W²) − Δ/2.

This is positive whenever W ≠ 0. It proves part (c).

Step 7: zinc blende.

The element between g in T and −g′ in T̄ involves g + g′. For g = g′ this is a 222 vector with index sum 6 or −2, and the sine is −1. For g ≠ g′ it is a 200 vector, and the sine equals −s_g s_g′. In the basis φ the coupling block is therefore

−i[A₁₂ + A₄(J − 1)].

It acts on the singlet as −i(3A₄ + A₁₂) and on the triplet as +i(A₄ − A₁₂). Each pair of equal levels is coupled by an imaginary number, and its energies split by plus and minus the magnitude of that number. This proves part (d).

3. Second derivation: standing waves seen from an atom

Step 1: product functions.

Move the origin to atom 1 and write X = 2πx/a, Y = 2πy/a, Z = 2πz/a. Atom 2 then sits at X = Y = Z = π/2. Averages over X, Y and Z from 0 to 2π are written ⟨…⟩.

By Euler's formula the eight 111 waves span the same space as the eight products

√8 × (cos X or sin X) × (cos Y or sin Y) × (cos Z or sin Z).

Each product is normalised, since ⟨cos²⟩ = ⟨sin²⟩ = ½. The following names are used:

f₀ = √8 cos X cos Y cos Z,   f₀′ = √8 sin X sin Y sin Z,
f_x = √8 sin X cos Y cos Z,   f_x′ = √8 cos X sin Y sin Z,

with f_y, f_z, f_y′, f_z′ obtained by exchanging axes.

Step 2: the potential as a real function.

Atom 1 contributes ½v₁ times the sum of exp(iG·r) over a shell. Atom 2 contributes the same function with v₂ in place of v₁ and every angle reduced by π/2. Adding the two gives

U₄ = 2A₄(cos 2X + cos 2Y + cos 2Z),
U₈ = 4V₈(cos 2X cos 2Y + cos 2Y cos 2Z + cos 2Z cos 2X),
U₁₂ = 8A₁₂ cos 2X cos 2Y cos 2Z,
U₃ = 4V₃(cos X cos Y cos Z + sin X sin Y sin Z),
U₁₁ = 4V₁₁(cos 3X cos Y cos Z − sin 3X sin Y sin Z + the terms with 3Y and with 3Z).

Step 3: no diagonalisation is left.

The product of two star functions contains even harmonics of each angle. U₃ and U₁₁ contain odd harmonics, so they average to zero within the star. U₄, U₈ and U₁₂ are even in X, in Y and in Z separately. The eight products have eight different sets of parities in X, Y, Z. All matrix elements between different products therefore vanish, and the energies are plain averages.

The average of cos 2X is +½ with weight 2cos²X and −½ with weight 2sin²X. Write σ = +1 for a cosine factor and σ = −1 for a sine factor. Then

E = E₁₁₁ + V₈(σ_Xσ_Y + σ_Yσ_Z + σ_Zσ_X) + A₄(σ_X + σ_Y + σ_Z) + A₁₂σ_Xσ_Yσ_Z.

Inserting the signs gives

f₀: E₁₁₁ + 3V₈ + 3A₄ + A₁₂
f₀′: E₁₁₁ + 3V₈ − 3A₄ − A₁₂
f_x, f_y, f_z: E₁₁₁ − V₈ + A₄ − A₁₂
f_x′, f_y′, f_z′: E₁₁₁ − V₈ − A₄ + A₁₂

This is part (d), and with A₄ = A₁₂ = 0 it gives the energies of part (a).

The functions show what the antisymmetric terms do. The density f₀² is 8 at atom 1 and 0 at atom 2; for f₀′² the values are exchanged. A difference between the atoms thus separates a singlet on one sublattice from a singlet on the other. The function f_x vanishes at both atoms. It is proportional to X near atom 1, and near atom 2 it is proportional to the product of the other two displacements.

Step 4: labels in diamond.

Inversion about the bond midpoint replaces X by π/2 − X, and likewise Y and Z. It exchanges sine and cosine, so it exchanges f₀ with f₀′ and f_x with f_x′. About atom 1, f₀ and f₀′ are invariant under the tetrahedral operations, while f_x and f_x′ transform like x. Hence

Γ1 = (f₀ + f₀′)/√2,   Γ2′ = (f₀ − f₀′)/√2,
Γ25′ = (f_x + f_x′)/√2,   Γ15 = (f_x − f_x′)/√2,

the last two with their y and z partners.

Step 5: coupling to the constant wave.

The wave G = 0 is the constant 1. Its coupling to f₀ is √8 × 4V₃ × ⟨cos²X⟩⟨cos²Y⟩⟨cos²Z⟩ = √2V₃, and its coupling to f₀′ has the same value. The even combination receives 2V₃ and the odd one 0, which is part (b).

Step 6: coupling to the 200 star.

The 200 waves give √2 sin 2X and √2 cos 2X, with their partners for Y and Z. Parity in X, Y and Z leaves one function of the star that couples to f_x and f_x′, namely h_x = √2 sin 2X. The V₃ term gives

⟨h_x U₃ f_x⟩ = √2 × √8 × 4V₃ × ⟨sin 2X sin X cos X⟩⟨cos²Y⟩⟨cos²Z⟩ = 16V₃ × ¼ × ¼ = V₃.

The V₁₁ term contains ⟨sin 2X sin X cos 3X⟩ = −¼ and contributes −V₁₁. For f_x′ the averages are ⟨sin 2X cos X sin X⟩ = ¼ and ⟨sin 2X cos X sin 3X⟩ = ¼. The second enters with the minus sign of the sine term in U₁₁, so the total is again V₃ − V₁₁ = W.

Γ25′ therefore couples to h_x with √2W, and Γ15 with (W − W)/√2 = 0. The potential terms U₄, U₈ and U₁₂ average to zero in h_x² and between h_x and the other 200 functions, so h_x lies at E₂₀₀. The same 2 × 2 problem as in the first derivation follows, and with it part (c).

Step 7: both causes of the triplet gap together.

In zinc blende the functions f_x, f_x′ and h_x form the block

| E₁₁₁ − V₈ + D   0   W |
| 0   E₁₁₁ − V₈ − D   W |
| W   W   E₂₀₀ |

with D = A₄ − A₁₂. For W = 0 the first two levels are 2|D| apart. For D = 0 the diamond gap of part (c) returns.

4. A model calculation

Consider a model zinc blende crystal of the GaAs kind, with an assumed cube edge of 0.56 nm. The assumed symmetric form factors are V₃ = −3.0 eV, V₈ = 0.2 eV and V₁₁ = 0.8 eV; the assumed antisymmetric ones are A₄ = 0.7 eV and A₁₂ = 0.2 eV. The energies below belong to this model.

The kinetic energies are E₁₁₁ = 14.4 eV and E₂₀₀ = 19.2 eV. Within the star, measured from E₁₁₁, the levels are

Diamond limit, singlets Γ1 and Γ2′: 0.600 eV
Diamond limit, triplets Γ25′ and Γ15: −0.200 eV
Zinc blende, upper singlet: 2.90 eV
Zinc blende, upper triplet: 0.300 eV
Zinc blende, lower triplet: −0.700 eV
Zinc blende, lower singlet: −1.70 eV

The antisymmetric terms alone separate the triplets by 2|A₄ − A₁₂| = 1 eV. The coupling to the 200 star alone, in the diamond limit, gives 3.43 eV. The 3 × 3 block with both terms gives 3.52 eV between its two lowest levels, more than either cause alone.

The coupling 2|V₃| to G = 0 is 6 eV. In the diamond limit Γ1 has no coupling to the 200 star: the two tetrahedra contribute −(V₃ + V₁₁)/√2 and +(V₃ + V₁₁)/√2, which cancel in the even singlet. Its lower level follows from the 2 × 2 problem with diagonal energies 0 and E₁₁₁ + 3V₈, and lies at −2.11 eV.

5. What each route assumes

Both routes assume a local potential without spin terms, atomic form factors that depend on |G| alone, and the stated lists of form factors and plane waves. Within these lists the matrices are diagonalised in full; no expansion in powers of the potential is made. A larger set of plane waves brings further couplings, and the gap formula of part (c) belongs to the set of fifteen.

The first route takes the origin at the bond midpoint. It uses the structure factors of individual plane waves and the fact that, after a change of signs, all pairs in a tetrahedron have equal coupling. It needs no integral over the cell. Its central step is the spectrum of the matrix J.

The second route takes the origin at an atom. It uses the potential as a real function of position, the factorisation of the star functions along the cube axes, and the parity of the potential in each coordinate. It needs no secular equation within the star. Its central step is the average of cos 2X with the weights 2cos²X and 2sin²X.